\section*{Why spin valves need contact resistance within the Fert-Jaffrès window}

\section{A channel that only stores spin}

Take a thin semiconductor channel between two identical ferromagnetic contacts, and suppose that all the voltage drops at the contacts. Spins up and down ($\pm$) carry current densities $J_\pm$ in parallel. All resistances are resistance times area. A contact presents $2r_b(1\mp\gamma)$ to the two spins, where $0<\gamma<1$, and reversing its magnetization exchanges the two values.

If no spin flips in the channel, each spin crosses two resistors in series. In the parallel state (P) these are equal, giving $4r_b(1\mp\gamma)$ for the two spins; in the antiparallel state (AP) each spin meets one of each kind, giving $4r_b$. Adding the conductances of the two spins,
\begin{equation}
R_P=2r_b(1-\gamma^2),\qquad R_{AP}=2r_b,\qquad
\frac{R_{AP}-R_P}{R_P}=\frac{\gamma^2}{1-\gamma^2}.
\label{ideal}
\end{equation}
If spins flip very fast, the two spin populations share one potential. Each contact is then two resistors in parallel, $r_b(1-\gamma^2)$, in either state. The total is $2r_b(1-\gamma^2)$ for both P and AP, and the magnetoresistance is zero. The contacts are equally selective in the two cases; what differs is whether a carrier keeps its spin until it leaves.

For a finite flip rate, let $V_\pm$ be the electrochemical potentials expressed as voltages, $s=V_+-V_-$, $J=J_++J_-$ and $J_s=J_+-J_-$. With $s=0$ in the ferromagnet, subtracting Ohm's law for the two spins at the left contact gives
\begin{equation}
-s=2r_b(1-\gamma)J_+-2r_b(1+\gamma)J_-=2r_b(J_s-\gamma J),
\quad\text{so}\quad J_s=\gamma J-\frac{s}{2r_b}.
\end{equation}
Let $\chi=e^2\partial n/\partial\mu$ be the charge stored per volume and per volt, half of it in each spin. The spin charge density $\chi s/2$ relaxes with lifetime $\tau_s$. In AP, spin current enters through both contacts, so in a channel of thickness $t$ the steady state requires
\begin{equation}
2\left(\gamma J-\frac{s}{2r_b}\right)=\frac{\chi t s}{2\tau_s}
\;\Rightarrow\;
s=\frac{2\gamma r_bJ}{1+\tau_d/\tau_s},\qquad
\tau_d=\frac{\chi t r_b}{2}.
\label{balance}
\end{equation}
The spin-averaged voltage drop at a contact is $\tfrac12[2r_b(1-\gamma)J_++2r_b(1+\gamma)J_-]=r_b(J-\gamma J_s)$. In P symmetry gives $s=0$ and $J_s=\gamma J$. In AP, $J_s=\gamma J-s/(2r_b)$. The difference of the two total resistances is therefore
\begin{equation}
\Delta R=R_{AP}-R_P=\frac{\gamma s}{J}=\frac{2\gamma^2r_b}{1+\tau_d/\tau_s}.
\label{simple}
\end{equation}
Dividing by $R_P$ gives the ideal ratio times $1/(1+\tau_d/\tau_s)$. Too resistive a contact therefore lowers the ratio, which sets the upper end of a window of useful $r_b$. The lower end appears when the channel's own resistance is restored.

\section{Why $\tau_d$ is a dwell time}

Let $T(x)$ be the mean time a carrier at $x$ needs to leave through either contact if its spin does not flip. With diffusion constant $D$ it obeys $DT''=-1$. In P, the contact conductance of one spin divided by its storage $\chi/2$ is an escape velocity, $k_\pm=1/[\chi r_b(1\mp\gamma)]$, and the left boundary condition is $DT'(0)=k_\pm T(0)$. Symmetry requires $T'(t/2)=0$, hence $T'(0)=t/(2D)$ and
\begin{equation}
T_\pm(0)=\frac{t}{2k_\pm}=\frac{\chi t r_b}{2}(1\mp\gamma).
\end{equation}
The equal-weight average over the spins is $\tau_d$. Weighting them by their entry rates, proportional to $1/(1\mp\gamma)$, would multiply it by $1-\gamma^2$; the equal-weight time is the one that enters Eq.~(\ref{simple}). In AP each spin has one easy exit and, if $(1-\gamma^2)r_b\gg\rho_Nt$ with $\rho_N$ the channel resistivity, both leave after the shorter time $(1-\gamma^2)\tau_d$. That time appears if the same change is divided by $R_{AP}$ instead of $R_P$: $\Delta R/R_{AP}=\gamma^2/[1+(1-\gamma^2)\tau_d/\tau_s]$. Below, ``dwell time'' means $\tau_d$, the equal-weight time in P. A more resistive contact holds carriers longer because it is also their exit.

\section{Restoring the channel and the ferromagnets}

Assume diffusive transport, linear response, collinear magnetizations and no spin flip inside the barriers. The channel has resistivity $\rho_N$, so each spin has $2\rho_N$. Then
\begin{equation}
J_s=-\frac{s'}{2\rho_N},\qquad J_s'=-\frac{\chi s}{2\tau_s},
\qquad s''=\frac{\rho_N\chi}{\tau_s}s=\frac{s}{l_N^2}.
\end{equation}
The Einstein relation $1/\rho_N=\chi D$ gives $l_N^2=D\tau_s$. Define $r_N=\rho_Nl_N$ and $u=t/l_N$.

In the left ferromagnet the spin resistivities are $2\rho_F(1\mp\beta)$, so $s'=-2\rho_F(J_s-\beta J)$. Its length $L_F$ is much greater than its spin diffusion length $l_F$, so $s\propto e^{x/l_F}$ for $x<0$. With $r_F=\rho_Fl_F$, the ferromagnet and the contact give
\begin{align}
s(0^-)&=2r_F(\beta J-J_s),\\
s(0^-)-s(0^+)&=2r_b(J_s-\gamma J),\\
s(0^+)&=2(BJ-CJ_s),\quad B=\beta r_F+\gamma r_b,\quad C=r_F+r_b.
\label{match}
\end{align}

Mirror symmetry fixes the channel solution. In P, $s$ is odd about the middle, $s\propto\sinh[(t/2-x)/l_N]$; in AP it is even, $s\propto\cosh[(t/2-x)/l_N]$. Using $J_s=-s'/(2\rho_N)$, the ratio $s(0^+)/(2J_s)$ is
\begin{equation}
a=r_N\tanh(u/2)\ \text{in P},\qquad b=r_N\coth(u/2)\ \text{in AP}.
\end{equation}
Inserting this in Eq.~(\ref{match}) gives the current polarizations at the left contact,
\begin{equation}
\left(\frac{J_s}{J}\right)_P=\frac{B}{C+a},\qquad
\left(\frac{J_s}{J}\right)_{AP}=\frac{B}{C+b}.
\label{pol}
\end{equation}

For the voltage, note that in the ferromagnet $[(1+\beta)V_++(1-\beta)V_-]/2=\bar V+\beta s/2$, with $\bar V=(V_++V_-)/2$, has the constant slope $-\rho_F(1-\beta^2)J$. Since $s=0$ far away, the drop of $\bar V$ across the lead exceeds the ohmic value by $\beta s(0^-)/2=\beta r_F(\beta J-J_s)$. The contact adds $r_b(J-\gamma J_s)$, the right side contributes the same by symmetry, and the channel adds $\rho_NtJ$. Collecting terms,
\begin{equation}
R=2(1-\beta^2)\rho_FL_F+\rho_Nt+2(\beta^2r_F+r_b)-2B\frac{J_s}{J}.
\label{R}
\end{equation}
Only the last term differs between the states. With $b-a=2r_N/\sinh u$, $a+b=2r_N\coth u$ and $ab=r_N^2$,
\begin{align}
\Delta R&=2B^2\left(\frac1{C+a}-\frac1{C+b}\right)
=\frac{2B^2(b-a)}{C^2+C(a+b)+ab}\nonumber\\
&=\frac{2B^2}{C\cosh u+\frac{r_N}{2}\left(1+C^2/r_N^2\right)\sinh u}.
\label{dR}
\end{align}

\section{Gain against loss}

For a metallic ferromagnet on a semiconductor take $r_F\ll r_b$ and neglect the lead resistance. For a thin channel, $u\ll1$, we have $\rho_Nt=r_Nu\simeq2a$. Writing $P=\gamma r_b/(r_b+a)$, the polarization in the parallel state,
\begin{align}
R_P&\simeq2(r_b+a)-\frac{2\gamma^2r_b^2}{r_b+a}=2(r_b+a)(1-P^2),\\
\Delta R&\simeq2(r_b+a)P^2\,\frac{b-a}{b+r_b}.
\end{align}
In the ratio the common factor cancels. Moreover $a\ll b$, and $r_b/b\simeq r_bt/(2r_Nl_N)=\chi tr_b/(2\tau_s)=\tau_d/\tau_s$. Hence, up to relative corrections of order $u^2$,
\begin{equation}
\mathrm{MR}=\frac{\Delta R}{R_P}\simeq
\frac{P^2}{1-P^2}\;\frac{1}{1+\tau_d/\tau_s},\qquad
P\simeq\frac{\gamma r_b}{r_b+\rho_Nt/2}.
\label{main}
\end{equation}

The first factor is the gain. A contact imposes its polarization only if its spin-selective resistance exceeds that of the unselective channel. When $r_b\ll\rho_Nt$ (still with $r_b\gg r_F$), $P\simeq2\gamma r_b/(\rho_Nt)$ and $\mathrm{MR}\simeq4\gamma^2(r_b/\rho_Nt)^2$. One power of $r_b$ comes from injecting the polarization, the other from converting it into a voltage.

The second factor is the loss. In AP the left contact prefers to inject one spin and the right contact prefers to extract the other. If carriers flip before leaving, both preferences are met, and by Eq.~(\ref{pol}) the AP polarization at the left contact rises towards $\gamma$, its value in P. The gain has by then saturated, so more resistance brings only more relaxation. The ratio approaches $\gamma^2/(1-\gamma^2)$ when
\begin{equation}
\frac{\rho_Nt}{1-\gamma^2}\ll r_b\ll r_N\frac{l_N}{t}.
\label{window}
\end{equation}

The factor $1-\gamma^2$ matters for highly selective contacts: when $\gamma$ is close to 1, even a small deficit in $P$ changes $1-P^2$ strongly.

The window concerns MR, not $\Delta R$. For large $r_b$, Eq.~(\ref{dR}) gives $\Delta R\to4\gamma^2r_N/\sinh u$, a constant. MR falls as $1/r_b$ because $R_P$ keeps growing. At fixed current the signal voltage therefore saturates; at fixed total voltage the signal is a change of current, and its size relative to the current in P, $\mathrm{MR}/(1+\mathrm{MR})$, falls.

\section{Edges and best contact}

Define the edges by half the ideal ratio. If the edges lie far apart, the loss is negligible at the lower one. With $p=P/\gamma$, the condition $p^2/(1-\gamma^2p^2)=1/[2(1-\gamma^2)]$ gives $p^2=1/(2-\gamma^2)$. At the upper edge $p\simeq1$ and $\tau_d=\tau_s$. Thus
\begin{equation}
r_{\rm low}\simeq\frac{\rho_Nt/2}{\sqrt{2-\gamma^2}-1},\qquad
r_{\rm high}\simeq\frac{2r_Nl_N}{t}.
\label{edges}
\end{equation}

These estimates require $r_{\rm low}\ll r_{\rm high}$. When $\gamma$ is close to 1 the edges approach each other, and even a thin channel may never reach half the ideal ratio.

Well inside the window both shortfalls are small. Since $p\simeq1-\rho_Nt/(2r_b)$ and the logarithmic slope of the gain at $p=1$ is $2/(1-\gamma^2)$,
\begin{equation}
\frac{\mathrm{MR}}{\gamma^2/(1-\gamma^2)}\simeq
1-\frac{\rho_Nt}{(1-\gamma^2)r_b}-\frac{r_bt}{2r_Nl_N}.
\end{equation}
The sum of a term in $1/r_b$ and a term in $r_b$ is least when they are equal:
\begin{equation}
r_b^{\rm best}\simeq r_N\sqrt{\frac{2}{1-\gamma^2}},\qquad
\mathrm{MR}_{\max}\simeq\frac{\gamma^2}{1-\gamma^2}
\left[1-u\sqrt{\frac{2}{1-\gamma^2}}\right].
\label{best}
\end{equation}
Both shortfalls are proportional to $t$, so to leading order the best contact does not depend on thickness, while the attainable MR does. The estimate of $\mathrm{MR}_{\max}$ requires $u\sqrt{2/(1-\gamma^2)}\ll1$. For the channel of the next section with $\gamma=0.99$ it gives 0.38 of the ideal ratio where the full formula gives 0.58, while the estimate of $r_b^{\rm best}$ is still good to 0.2\%.

\section{How large the effects are}

Consider a uniform, nondegenerate model channel at 300~K with $10^4$ carriers per $\mu\mathrm{m}^3$, mobility $0.4~\mathrm{m^2/(V\,s)}$, $\tau_s=1$~ns and $t=0.20~\mu$m. The diffusion constant is $0.4\times0.02585=0.01034~\mathrm{m^2/s}$, so $l_N=\sqrt{D\tau_s}=3.216~\mu$m and $u=0.0622$. With $\rho_N=1560~\Omega\,\mu$m, the scales are $\rho_Nt=312$ and $r_N=5018~\Omega\,\mu\mathrm{m}^2$. For an effective mass of 0.067 electron masses, as in GaAs, this mobility implies a mean free path of about $0.06~\mu$m, nearly a third of $t$. Diffusive transport is then only a rough approximation, and so are the values below that depend on $\rho_Nt$, such as the lower edge. The upper edge, equal to $2\tau_s/(\chi t)$, does not depend on the mobility at fixed $\tau_s$. The lifetime of 1~ns is a model value. For a GaAs-like channel at 300~K, an estimate of Dyakonov-Perel relaxation with this mass and mobility gives roughly 0.01 to 0.5~ns, inversely proportional to the mobility, so in such a material the upper edge does move with the mobility. With $\tau_s=0.1$~ns the upper edge of the example would drop to $1.5\times10^4~\Omega\,\mu\mathrm{m}^2$ and the best MR to 24\%. The metallic ferromagnets have $r_F=0.002~\Omega\,\mu\mathrm{m}^2$, and $\beta=\gamma=0.5$. The ideal MR is $0.25/0.75=33.3\%$.

Without a barrier, $B=\beta r_F$ and $\mathrm{MR}\simeq4\beta^2(r_F/\rho_Nt)^2$, which is $4.1\times10^{-9}\,\%$. This is the conductivity mismatch. The figure belongs to the diffusive model. Even a ballistic channel of this density has a resistance $1/(\chi v)$ with $v=\sqrt{k_BT/2\pi m^*}$, here $155~\Omega\,\mu\mathrm{m}^2$, as large as $\rho_Nt/2$. Added in series as an unpolarized resistance, it lowers the value by a factor of about two.

At $r_b=3\times10^4~\Omega\,\mu\mathrm{m}^2$, $P=0.5\times30000/30156=0.497$ and the gain is 0.329. The dwell ratio is 0.186, which leaves a fraction $1/1.186=0.843$. The product is 27.7\%, as in the numerical solution of the two-spin resistor network. At $r_b=3\times10^6~\Omega\,\mu\mathrm{m}^2$ the gain is slightly higher, 0.333, but $\tau_d$ is 18.6 spin lifetimes and MR is 1.7\%. Removing spin flips from the channel alone restores 33.3\%, which identifies the cause of the upper edge.

A separate test holds the contacts fixed at $2\times10^5~\Omega\,\mu\mathrm{m}^2$, where the computed exit time is 1.24~ns, and changes $\tau_s$. For exit times of $1/3$, 1 and 3 spin lifetimes, the fractions of MR kept are 0.750, 0.500 and 0.250, in agreement with $1/(1+\tau_d/\tau_s)$.

Equation~(\ref{edges}) puts the edges at $156/0.323=483$ and $2\times80678\simeq1.61\times10^5~\Omega\,\mu\mathrm{m}^2$; the full formula gives 487 and $1.60\times10^5$. The best contact has $r_b=8270~\Omega\,\mu\mathrm{m}^2$ ($8.3\times10^{-5}~\Omega\,\mathrm{cm}^2$), against 8190 from Eq.~(\ref{best}), and reaches 30.1\%. Its dwell time is 0.051~ns, about 5\% of the spin lifetime. The numerical output gives the full sweep.

\section{What to do about it}

Compare $r_b$ with both edges in Eq.~(\ref{edges}) before changing a barrier. Below the window, a more resistive spin-selective contact helps. Above it, the same change lowers MR, and the remedy is a less resistive barrier with the same $\gamma$, a thinner channel or a longer spin lifetime. Thinning moves both edges outward, since $r_{\rm low}\propto t$ and $r_{\rm high}\propto1/t$. The first proportionality holds only while $t$ is well above the mean free path. In the example it fails on further thinning: at $t=0.05~\mu$m it would put the lower edge near $120~\Omega\,\mu\mathrm{m}^2$, below the ballistic resistance of $155~\Omega\,\mu\mathrm{m}^2$. A longer $\tau_s$ at fixed $\rho_N$ and $D$ raises the upper edge alone, because $r_{\rm high}=2\rho_ND\tau_s/t$. Changing $\rho_N$ at fixed $D$ and $\tau_s$ shifts both edges in proportion, so a change of doping calls for a new contact target.

In a thick channel no value of $r_b$ restores the ideal ratio. For $t=l_N$ in the example, where Eq.~(\ref{best}) no longer applies, the best MR of the full formula is 7.9\%.

These estimates treat $r_b$ and $\gamma$ as independent. In a real Schottky or tunnel contact, changing the barrier may change $\gamma$ too, and band bending may change the carrier density. The example leaves this out: with a relative permittivity near 13, a depleting band bending of 0.3~V at both contacts would empty its whole $0.20~\mu$m channel. Its numbers illustrate the formulas and do not describe such a device. Spin flips in the barrier violate the matching condition (\ref{match}), and a large bias violates linear response. If only $\gamma$ or $r_b$ changes, or if the carrier density changes uniformly, the new values can be used in the window. If the density varies across the channel, or if the matching condition or linear response fails, the window itself must be derived anew.

\section*{Numbers as computed}
\begin{verbatim}
temperature = 300 K, thermal voltage = 25.85 mV
carrier density = 10000 um^-3, mobility = 0.4 m^2/(V s)
spin lifetime = 1.00 ns, channel thickness t = 0.20 um
diffusion constant = 0.01034 m^2/s
channel resistivity = 1560.4 ohm um
spin diffusion length l_N = 3.216 um, t/l_N = 0.0622
ferromagnet: resistivity = 0.10 ohm um, l_F = 0.020 um, lead length = 0.20 um
asymmetries: beta = 0.50, gamma = 0.50 (no unit)
r_F = 0.0020 ohm um^2, r_N = 5017.7 ohm um^2
rho_N t = 312.1 ohm um^2, r_N l_N/t = 80678 ohm um^2
ideal MR = 33.33 %
MR without barrier = 4.10e-09 %
Sweep: r_b, Delta R, R_P in ohm um^2; MR in %; other columns no unit
r_b | pol P | pol AP | dwell/tau_s | gain | survival | Delta R | R_P | MR | MR no flips
30 | 0.0807 | 0.00009 | 0.00019 | 0.00654 | 0.9998 | 2.417 | 369.69 | 0.654 | 0.654
300 | 0.3290 | 0.00093 | 0.00186 | 0.12131 | 0.9981 | 98.41 | 813.42 | 12.098 | 12.131
3000 | 0.4753 | 0.00912 | 0.01859 | 0.29181 | 0.9817 | 1398 | 4886.2 | 28.621 | 29.181
30000 | 0.4974 | 0.07837 | 0.18592 | 0.32876 | 0.8432 | 1.257e+04 | 45390 | 27.697 | 32.876
300000 | 0.4997 | 0.32509 | 1.85925 | 0.33287 | 0.3497 | 5.239e+04 | 4.5039e+05 | 11.633 | 33.287
3000000 | 0.5000 | 0.47447 | 18.59249 | 0.33329 | 0.0510 | 7.651e+04 | 4.5004e+06 | 1.700 | 33.329
Lifetime test at r_b = 200000 ohm um^2: exit time = 1.240 ns
  exit time/tau_s = 0.333: fraction of MR kept = 0.7498
  exit time/tau_s = 1.000: fraction of MR kept = 0.4997
  exit time/tau_s = 3.000: fraction of MR kept = 0.2496
lower half-value edge = 486.6 ohm um^2, estimate = 483.3 ohm um^2
upper half-value edge = 160260 ohm um^2, estimate = 161355 ohm um^2
upper edge/lower edge = 329.3
t = 0.20 um: best r_b = 8273.6 ohm um^2, MR = 30.147 %, estimated MR = 29.948 %
t = 0.02 um: best r_b = 8203.5 ohm um^2, MR = 32.997 %, estimated MR = 32.995 %
estimated best r_b = 8193.9 ohm um^2
dwell time at best r_b for t = 0.20 um: 0.0513 ns
t = l_N: best r_b = 9743.6 ohm um^2, MR = 7.930 %
MR power of r_b between 2 and 4 ohm um^2 = 1.962
Delta R at r_b = 1e7 ohm um^2: 79344 ohm um^2, limit = 80626 ohm um^2
\end{verbatim}
